**Zero-stress cell strain of a periodic dislocation dipole**

For a displacement jump **b** across a cut with area vector **A** in a cell of volume V, uniform linear elasticity gives zero mean stress at the strain (**b**⊗**A** + **A**⊗**b**)/(2V). The program relaxes the atoms and cell of a Keating diamond lattice and compares the resulting strain with this formula. For very small jumps it asserts agreement of the whole strain tensor for two cut orientations, and of the stress and excess energy of a cell held at zero strain. It also asserts that a soft band changes the strain as the local traction predicts, and that a cut across a full cell face returns a perfect crystal. For a germanium screw dipole with rough typical parameters, the relaxed shear in the 576-atom cell is within 0.2 % of the law. In this Keating model the excess energy of the unstrained cell is 10 % above the harmonic value at the full Burgers vector and 0.64 % above it at one quarter of the jump. The size of this anharmonic excess depends on the bond law, so it is not a prediction for real germanium. The program asserts that the work done in removing the cell strain matches the energy difference; the printed split shows that most of the excess over the harmonic value is work against normal strains.

## Numerical check

```python
"""
Result under test: a periodic cell of volume V holding a dislocation dipole
(displacement jump b across a cut with area vector A) has zero mean stress
when its strain is  eps* = (b A^T + A b^T) / (2 V),  for uniform stiffness.
A cell kept at zero strain has stress -C:eps* and excess energy V/2 eps*:C:eps*.
Both are harmonic results; nonlinear dislocation cores add corrections.

Independent road: a diamond lattice with Keating bond and angle forces, whose
atoms AND cell are relaxed by energy minimization.
Axes: x = [11-2], y = [111], z = [1-10].  Internal units: nm and eV.
Strain list order: xx, yy, zz, yz, xz, xy (tensor components).
A bond that crosses the cut is unstrained when its upper end has moved by b.
"""
import numpy as np
from types import SimpleNamespace
from scipy.constants import e as e_charge
from scipy.linalg import cholesky, cho_solve, solve_triangular, sqrtm
from scipy.optimize import minimize

# rough typical values for germanium
a = 0.566                        # lattice constant, nm
alpha_SI, beta_SI = 38.0, 12.0   # Keating force constants, N/m
expansion = 6e-6                 # linear thermal expansion, 1/K
T_use = 300.0                    # K

to_eV_nm2 = 1e-18 / e_charge
to_GPa = e_charge * 1e18         # from eV/nm^3
alpha, beta = alpha_SI * to_eV_nm2, beta_SI * to_eV_nm2
d0 = np.sqrt(3) * a / 4          # bond length
c_bond, c_angle = 3 * alpha / (8 * d0**2), 3 * beta / (8 * d0**2)
px, py, pz = a * np.sqrt(6) / 2, a * np.sqrt(3), a / np.sqrt(2)
axes = np.array([[1, 1, -2], [1, 1, 1], [1, -1, 0]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
bond_dirs = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1],
                              [-1, -1, 1]]) @ axes.T
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
OFFDIAG = 1.0 - np.eye(4)


def to_matrix(s):
    return np.array([[s[0], s[5], s[4]], [s[5], s[1], s[3]],
                     [s[4], s[3], s[2]]])


def to_list(m):
    return np.array([0.5 * (m[i, j] + m[j, i]) for i, j in PAIRS])


def energy_gradient(m, x, offset):
    """Energy and gradient; x = displacements of both sublattices, strain."""
    n = m.n
    w = x[:-6].reshape(2, n, 3)
    F = np.eye(3) + to_matrix(x[-6:])
    ref = m.vec + w[1][m.partner] - np.repeat(w[0], 4, axis=0) - offset
    r = ref @ F
    stretch = (r * r).sum(1) - d0**2
    E = c_bond * np.sum(m.bond_scale * stretch**2)
    g = 4 * c_bond * (m.bond_scale * stretch)[:, None] * r
    for index, scale in ((m.first, m.scale_a), (m.order, m.scale_b)):
        R = r[index].reshape(n, 4, 3)
        D = (R @ R.transpose(0, 2, 1) + d0**2 / 3) * OFFDIAG
        sD = scale[:, None, None] * D
        E += 0.5 * c_angle * np.sum(sD * D)
        g[index] += 2 * c_angle * (sD @ R).reshape(-1, 3)
    gv = g @ F
    M = ref.T @ g
    g_strain = [M[i, j] if i == j else M[i, j] + M[j, i] for i, j in PAIRS]
    return E, np.concatenate([-gv.reshape(n, 4, 3).sum(1).ravel(),
                              gv[m.order].reshape(n, 4, 3).sum(1).ravel(),
                              g_strain])


def build(nx, ny, soft_band=None):
    """Supercell, bond table and Hessian of the perfect crystal."""
    cell = np.array([nx * px, ny * py, pz])
    A = np.array([[((i + h / 2 + l / 3) * px) % cell[0], (j + l / 3) * py,
                   h * pz / 2] for i in range(nx) for j in range(ny)
                  for l in range(3) for h in range(2)])
    B = A + np.array([0, d0, 0])
    tips = (A[:, None] + bond_dirs[None]).reshape(-1, 3)
    delta = tips[:, None] - B[None]
    delta -= cell * np.round(delta / cell)
    dist = np.linalg.norm(delta, axis=2)
    partner = dist.argmin(1)
    assert dist.min(1).max() < 1e-9
    assert np.all(np.bincount(partner, minlength=len(A)) == 4)
    n = len(A)
    scale = np.ones(n)
    if soft_band is not None:
        center, half_width, factor = soft_band
        away = (A[:, 0] - center + cell[0] / 2) % cell[0] - cell[0] / 2
        scale[np.abs(away) < half_width] = factor
    m = SimpleNamespace(n=n, cell=cell, V=cell.prod(), A=A, partner=partner,
                        vec=np.tile(bond_dirs, (n, 1)), first=np.arange(4 * n),
                        order=np.argsort(partner, kind="stable"),
                        scale_a=scale, scale_b=scale,
                        bond_scale=np.repeat(scale, 4))
    size, h = 6 * n + 6, 1e-5
    H = np.empty((size, size))
    x = np.zeros(size)
    for k in range(size):
        x[k] = h
        up = energy_gradient(m, x, 0.0)[1]
        x[k] = -h
        H[k] = (up - energy_gradient(m, x, 0.0)[1]) / (2 * h)
        x[k] = 0.0
    m.H = 0.5 * (H + H.T)
    shifted = m.H.copy()          # small shift lifts the free translations
    shifted[np.arange(6 * n), np.arange(6 * n)] += 1e-2
    m.L = cholesky(shifted, lower=True)
    return m


def relax_small(m, offset, free_cell=True):
    """Newton iteration, for jumps far below the bond length."""
    x = np.zeros(6 * m.n + 6)
    size = len(x) if free_cell else len(x) - 6
    L = m.L[:size, :size]
    for _ in range(8):
        g = energy_gradient(m, x, offset)[1]
        x[:size] -= cho_solve((L, True), g[:size])
    E, g = energy_gradient(m, x, offset)
    return x, E, g


def relax(m, offset, start, free_cell=True):
    """Minimization in variables scaled by the perfect-crystal Hessian.
    With free_cell=False the strain stored in start is held."""
    size = len(start) if free_cell else len(start) - 6
    L = np.ascontiguousarray(m.L[:size, :size])

    def unpack(z):
        x = start.copy()
        x[:size] = solve_triangular(L, z, lower=True, trans="T",
                                    check_finite=False)
        return x

    def fun(z):
        E, g = energy_gradient(m, unpack(z), offset)
        return E, solve_triangular(L, g[:size], lower=True,
                                   check_finite=False)

    res = minimize(fun, L.T @ start[:size], jac=True, method="L-BFGS-B",
                   options=dict(maxiter=500, maxfun=800, maxcor=20,
                                ftol=1e-13, gtol=1e-7))
    assert np.linalg.norm(fun(res.x)[1]) < 1e-3, "relaxation not converged"
    x = unpack(res.x)
    E, g = energy_gradient(m, x, offset)
    return x, E, g


def grow_dislocation(m, crossing, b):
    """Raise the jump from zero to b in quarters, following the minimum."""
    x, previous, stages = np.zeros(6 * m.n + 6), None, []
    for t in (0.25, 0.5, 0.75, 1.0):
        if previous is not None:
            x = x * (t / previous)
        x, E, g = relax(m, t * np.outer(crossing, b), x)
        stages.append((x.copy(), E, g))
        previous = t
    return stages


def remove_strain(m, offset, relaxed):
    """Bring the cell from its relaxed strain to zero in two steps.
    Returns energy gained, work per strain component, final gradient."""
    x, E_free, g = relaxed
    strain = x[-6:].copy()
    forces = [g[-6:]]
    y = x.copy()
    for left in (0.5, 0.0):
        y[-6:] = left * strain
        y, E, g = relax(m, offset, y, free_cell=False)
        forces.append(g[-6:])
    mean_force = (forces[0] + 4 * forces[1] + forces[2]) / 6   # Simpson
    return E - E_free, -mean_force * strain, g


def flat_cut(m, columns):
    """Cut normal to y through upright bonds; returns crossings and A."""
    level = py * round(m.cell[1] / py / 2)
    column = np.round(m.A[:, 0] / (px / 2))
    chosen = (np.abs(m.A[:, 1] - level) < 1e-6) & (column < columns)
    assert chosen.sum() == columns
    crossing = np.zeros(4 * m.n)
    crossing[4 * np.flatnonzero(chosen)] = 1.0
    return crossing, np.array([0, columns * px / 2 * pz, 0])


def upright_cut(m):
    """Cut normal to x, one lattice repeat high."""
    x0 = 9.37 * px / 6
    xa = np.repeat(m.A[:, 0], 4)
    xb = xa + m.vec[:, 0]
    inside = np.repeat(m.A[:, 1] < py - 1e-9, 4)
    crossing = inside * (1.0 * ((xa < x0) & (xb > x0))
                         - 1.0 * ((xa > x0) & (xb < x0)))
    return crossing, np.array([py * pz, 0, 0])


def law(m, b, area):
    return to_list(np.outer(b, area)) / m.V


# stiffness from a 12-atom cell, internal displacements relaxed
unit = build(1, 1)
Hww, Hwe, Hee = unit.H[:-6, :-6], unit.H[:-6, -6:], unit.H[-6:, -6:]
stiff = (Hee - Hwe.T @ np.linalg.pinv(Hww, rcond=1e-5) @ Hwe) / unit.V
G111 = stiff[3, 3] / 4
C11, C12 = (alpha + 3 * beta) / a, (alpha - beta) / a
C44 = 4 * alpha * beta / (a * (alpha + beta))
assert abs(G111 / ((C11 - C12 + C44) / 3) - 1) < 1e-3


def energy_law(m, target):
    return 0.5 * m.V * target @ stiff @ target


# whole tensor, small jump with three components, two cut orientations
small = build(6, 2)
b_test = 1e-5 * np.array([1.0, 0.7, -0.5])
tensor_error = []
for crossing, area in (flat_cut(small, 4), upright_cut(small)):
    offset = np.outer(crossing, b_test)
    target = law(small, b_test, area)
    x, E_free, _ = relax_small(small, offset)
    tensor_error.append(np.abs(x[-6:] - target).max() / np.abs(target).max())
    assert tensor_error[-1] < 1e-3
    _, E_fix, g_fix = relax_small(small, offset, free_cell=False)
    stress_law = -stiff @ target
    assert (np.abs(g_fix[-6:] / small.V - stress_law).max()
            < 1e-3 * np.abs(stress_law).max())
    assert abs((E_fix - E_free) / energy_law(small, target) - 1) < 1e-3

# uniform stiffness is needed: cut inside a soft band covering half the cell
soft = 0.5
banded = build(6, 2, soft_band=(1.5 * px / 2, 3 * px / 2, soft))
crossing, area = flat_cut(banded, 4)
b_small = np.array([0, 0, 1e-5])
x, _, _ = relax_small(banded, np.outer(crossing, b_small))
band_ratio = x[-3] / law(banded, b_small, area)[3]
band_law = soft / banded.scale_a.mean()
assert band_ratio < 0.9 and abs(band_ratio - band_law) < 0.06

# a cut across the whole face gives back a perfect crystal
b = np.array([0, 0, pz])
crossing, area = flat_cut(small, 12)
x, E_face, _ = grow_dislocation(small, crossing, b)[-1]
G = np.eye(3) + np.outer(b, [0, 1, 0]) / small.cell[1]
stretch_face = to_list(np.real(sqrtm(G.T @ G)) - np.eye(3))
assert E_face < 1e-5 and np.abs(x[-6:] - stretch_face).max() < 1e-4

# germanium screw dipole, cut over one third of the width, three cell sizes
rows = []
for nx, ny in ((6, 2), (9, 3), (12, 4)):
    m = small if nx == 6 else build(nx, ny)
    crossing, area = flat_cut(m, 2 * nx // 3)
    offset = np.outer(crossing, b)
    stages = grow_dislocation(m, crossing, b)
    x = stages[-1][0]
    target = law(m, b, area)
    excess, work, g_fix = remove_strain(m, offset, stages[-1])
    rows.append(SimpleNamespace(
        atoms=2 * m.n, law=target[3], found=x[-3],
        dev=x[-3] / target[3] - 1, normal=np.abs(x[-6:-3]).max(),
        excess=excess, work=work,
        energy_dev=excess / energy_law(m, target) - 1))
first, last = rows[0], rows[-1]
strain = x[-6:].copy()
w = x[:-6].reshape(2, m.n, 3)
bonds = (m.vec + w[1][m.partner] - np.repeat(w[0], 4, axis=0)
         - offset) @ (np.eye(3) + to_matrix(strain))
bond_change = np.linalg.norm(bonds, axis=1) / d0 - 1
stress_fix = g_fix[-3] / (2 * m.V) * to_GPa
stress_law = -(stiff @ target)[3] / 2 * to_GPa

# same cell and cut, one quarter of the jump: weaker core nonlinearity
quarter_excess, _, _ = remove_strain(m, 0.25 * offset, stages[0])
quarter_dev = quarter_excess / energy_law(m, 0.25 * target) - 1
width = area[1] / pz
lean = pz * width / m.cell[0]

print("INPUT (rough typical germanium values)")
print(f"lattice constant a = {a:.3f} nm")
print(f"Keating alpha, beta = {alpha_SI:.1f}, {beta_SI:.1f} N/m")
print(f"C11, C12, C44 of model = {C11*to_GPa:.1f}, {C12*to_GPa:.1f}, "
      f"{C44*to_GPa:.1f} GPa")
print(f"shear modulus on (111), 12-atom cell = {G111*to_GPa:.2f} GPa")
print("TESTS OF THE LAW")
print(f"tensor error, cut normal to y = {tensor_error[0]:.1e} (relative)")
print(f"tensor error, cut normal to x = {tensor_error[1]:.1e} (relative)")
print(f"soft band: stiffness factor = {soft:.2f}, cell mean = "
      f"{banded.scale_a.mean():.2f}")
print(f"soft band: strain/uniform law = {band_ratio:.4f}, "
      f"traction estimate = {band_law:.4f}")
print(f"full-face cut: relaxed energy = {E_face:.1e} eV")
print("SCREW DIPOLE, CELL-SIZE CONVERGENCE")
for r in rows:
    print(f"{r.atoms} atoms: eps_yz law = {r.law:.6f}, relaxed = "
          f"{r.found:.6f}, deviation = {100*r.dev:.3f} %")
    print(f"   largest normal strain = {r.normal:.6f}, "
          f"excess-energy deviation = {100*r.energy_dev:.2f} %")
print(f"shift of relaxed/law, last two cells = "
      f"{100*(last.dev-rows[-2].dev):.3f} %")
print("LARGEST CELL")
print(f"Lx, Ly, Lz = {m.cell[0]:.4f}, {m.cell[1]:.4f}, {m.cell[2]:.4f} nm")
print(f"volume V = {m.V:.4f} nm^3")
print(f"Burgers length b = {pz:.4f} nm, cut width d = {width:.4f} nm")
print(f"cut area A = {area[1]:.4f} nm^2")
print(f"lean of y repeat vector b d/Lx = {lean:.4f} nm, "
      f"angle = {np.degrees(np.arctan(lean/m.cell[1])):.3f} deg")
print(f"relaxed strain xx, yy, zz = {strain[0]:.6f}, {strain[1]:.6f}, "
      f"{strain[2]:.6f}")
print(f"relaxed strain xz, xy = {strain[4]:.6f}, {strain[5]:.6f}")
print(f"unstrained cell: stress yz = {stress_fix:.4f} GPa, "
      f"law = {stress_law:.4f} GPa")
print(f"unstrained cell: excess energy = {last.excess:.4f} eV, "
      f"harmonic law = {energy_law(m, target):.4f} eV")
print(f"   work against yz strain = {last.work[3]:.4f} eV")
print(f"   work against normal strains = {last.work[:3].sum():.4f} eV")
print(f"   work against xz and xy strains = {last.work[4:].sum():.4f} eV")
print(f"jump b/4: excess-energy deviation = {100*quarter_dev:.2f} %")
print("SIZE OF NEGLECTED EFFECTS")
print(f"finite strain, (2 eps_yz)^2/2 = {0.5*(2*target[3])**2:.6f}")
print(f"thermal strain estimate, expansion x {T_use:.0f} K = "
      f"{expansion*T_use:.6f}")
print(f"bond length change at cores: {100*bond_change.min():.2f} to "
      f"{100*bond_change.max():.2f} %")
print(f"pair attraction stress G b/(2 pi d), isolated pair = "
      f"{G111*to_GPa*pz/(2*np.pi*width):.3f} GPa")

# full Burgers vector: nonlinear cores, corrections fall with cell size
assert abs(last.dev) < 0.10 and abs(last.dev) < abs(first.dev)
assert last.normal < first.normal
assert abs(stress_fix / stress_law - 1) < 0.10
assert abs(last.energy_dev) < abs(first.energy_dev)
# the energy difference is the work done on the cell (no jump of the core)
assert abs(last.work.sum() / last.excess - 1) < 0.02
# harmonic energy law where the core nonlinearity is weaker
assert abs(quarter_dev) < 0.10
print("ALL CHECKS PASSED")
```

Output:

```
INPUT (rough typical germanium values)
lattice constant a = 0.566 nm
Keating alpha, beta = 38.0, 12.0 N/m
C11, C12, C44 of model = 130.7, 45.9, 64.5 GPa
shear modulus on (111), 12-atom cell = 49.75 GPa
TESTS OF THE LAW
tensor error, cut normal to y = 1.2e-05 (relative)
tensor error, cut normal to x = 1.0e-05 (relative)
soft band: stiffness factor = 0.50, cell mean = 0.75
soft band: strain/uniform law = 0.6715, traction estimate = 0.6667
full-face cut: relaxed energy = 4.9e-15 eV
SCREW DIPOLE, CELL-SIZE CONVERGENCE
144 atoms: eps_yz law = 0.034021, relaxed = 0.034212, deviation = 0.563 %
   largest normal strain = 0.015034, excess-energy deviation = 30.32 %
324 atoms: eps_yz law = 0.022680, relaxed = 0.022748, deviation = 0.299 %
   largest normal strain = 0.007614, excess-energy deviation = 16.31 %
576 atoms: eps_yz law = 0.017010, relaxed = 0.017042, deviation = 0.185 %
   largest normal strain = 0.004648, excess-energy deviation = 10.40 %
shift of relaxed/law, last two cells = -0.114 %
LARGEST CELL
Lx, Ly, Lz = 8.3185, 3.9214, 0.4002 nm
volume V = 13.0551 nm^3
Burgers length b = 0.4002 nm, cut width d = 2.7728 nm
cut area A = 1.1097 nm^2
lean of y repeat vector b d/Lx = 0.1334 nm, angle = 1.948 deg
relaxed strain xx, yy, zz = -0.000033, -0.001007, -0.004648
relaxed strain xz, xy = 0.000040, -0.001049
unstrained cell: stress yz = -1.7424 GPa, law = -1.6926 GPa
unstrained cell: excess energy = 2.5902 eV, harmonic law = 2.3461 eV
   work against yz strain = 2.4089 eV
   work against normal strains = 0.1773 eV
   work against xz and xy strains = 0.0040 eV
jump b/4: excess-energy deviation = 0.64 %
SIZE OF NEGLECTED EFFECTS
finite strain, (2 eps_yz)^2/2 = 0.000579
thermal strain estimate, expansion x 300 K = 0.001800
bond length change at cores: -6.00 to 6.24 %
pair attraction stress G b/(2 pi d), isolated pair = 1.143 GPa
ALL CHECKS PASSED
```
